Transmission length in one, two and three dimensions for isotropic scattering

A short conducting channel joins two large contacts. Shortening the channel removes scatterers, yet the resistance does not fall to zero: with no scattering left, a contact can still inject only a finite current. What remains to be found is the fraction T of the injected current that reaches the far contact. It is often written

T = λ/(λ + L),

with L the channel length. How is λ related to the speed v and the scattering time τ, and when does this form hold?

**The model and its simplest case**

The carriers have one energy and one speed v. The medium is uniform and wave interference is neglected. Each carrier scatters at total rate 1/τ. A scattering event conserves energy and draws a new direction uniformly, whatever the old one was. The contacts absorb every carrier that reaches them, and inject carriers with the same occupation in all inward directions. The left contact injects occupation 1, the right contact 0. By linearity this gives the response to any small difference in occupation.

In one dimension there are two directions, with occupations f₊(x) and f₋(x). A uniform draw leaves the direction unchanged half of the time, so reversal occurs at rate 1/(2τ). In the steady state

v df₊/dx = −(f₊ − f₋)/(2τ),
−v df₋/dx = (f₊ − f₋)/(2τ).

Multiplying the second equation by −1 shows that f₊ and f₋ have the same slope. Their difference δ = f₊ − f₋ is therefore constant; this is current conservation. Integrating the first equation from f₊(0) = 1 gives

f₊(L) = 1 − Lδ/(2vτ).

Nothing enters from the right, so f₋(L) = 0 and f₊(L) = δ. Hence

δ[1 + L/(2vτ)] = 1,
T = f₊(L) = 2vτ/(2vτ + L).

So λ = 2vτ, and the form holds at every length. The factor 2 counts the events that leave the direction unchanged: a carrier travels 2vτ on average between reversals. For L ≪ λ, T → 1; for L ≫ λ, T → λ/L, the inverse-length law of an ordinary resistor.

**Many directions**

In d dimensions let c = v_x/v be the cosine between the velocity and the channel axis. Angle brackets denote an average over all directions, and a subscript + keeps the part with c > 0 without renormalizing, so that ⟨1⟩₊ = 1/2. With n(x) = ⟨f⟩, the kinetic equation is

vc ∂f/∂x = (n − f)/τ.

Averaging it makes the right side vanish, because ⟨n − f⟩ = 0. The flux J = v⟨cf⟩ is therefore constant.

Now multiply by vc before averaging. Since ⟨c⟩ = 0, the term with n drops out:

v² d⟨c²f⟩/dx = −v⟨cf⟩/τ = −J/τ.

Define P = v²⟨c²f⟩. Integration along the channel gives

P(0) − P(L) = JL/τ.  (1)

No assumption about the shape of f has been made. What is needed is P at the two ends, where half of the directions are fixed by the contacts.

Let g(c) = f(L,c), c > 0, be the occupation emerging at the right. The occupation emerging at the left follows from a symmetry. Define

F(x,c) = 1 − f(L − x, −c).

Two minus signs combine to give ∂F/∂x = f′(L − x, −c), where the prime is the derivative with respect to position. The kinetic equation for direction −c reads −vc f′ = (n − f)/τ, so

vc ∂F/∂x = (f − n)/τ,

with f and n taken at L − x. There f = 1 − F and n = 1 − ⟨F⟩, so the right side is (⟨F⟩ − F)/τ. Thus F obeys the original equation. It also has the original boundary values: F = 1 for inward directions at x = 0, and F = 0 for inward directions at x = L. The steady solution is unique, since f is the probability that a carrier traced backwards came from the left contact. Hence F = f, and at the left end

f(0,−c) = 1 − g(c), c > 0.

Using ⟨c²⟩₊ = ⟨c²⟩/2, the end values are

P(0) = v²[⟨c²⟩₊ + ⟨c²(1 − g)⟩₊] = v²⟨c²⟩ − v²⟨c²g⟩₊,
P(L) = v²⟨c²g⟩₊.

Equation (1) becomes

JL/τ = v²⟨c²⟩ − 2v²⟨c²g⟩₊.  (2)

At the right end J = v⟨cg⟩₊. Define the mean forward velocity of the emerging carriers, each counted once as it leaves:

w = v⟨c²g⟩₊/⟨cg⟩₊.

Then v²⟨c²g⟩₊ = wJ, and (2) gives

J(L + 2wτ) = v²τ⟨c²⟩.

The injected flux is v⟨c⟩₊ = v⟨|c|⟩/2. Dividing J by it,

T = λ/(L + 2wτ),  λ = 2vτ⟨c²⟩/⟨|c|⟩.  (3)

This is an exact result of the model. The length in the numerator is fixed by two angular averages; all dependence on the emerging distribution sits in w.

**The three numbers**

The squares of the d velocity cosines sum to 1 and have equal averages, so ⟨c²⟩ = 1/d. For the other average:

- In one dimension |c| = 1, so ⟨|c|⟩ = 1.
- In two dimensions c = cos θ with θ uniform. The integral of |cos θ| over the circle is 4, so ⟨|c|⟩ = 4/(2π) = 2/π.
- In three dimensions c is uniform between −1 and 1, so ⟨|c|⟩ = 1/2.

Therefore

1D: λ = 2 · 1/1 · vτ = 2vτ,
2D: λ = 2 · (1/2)/(2/π) · vτ = (π/2)vτ,
3D: λ = 2 · (1/3)/(1/2) · vτ = (4/3)vτ.

In one dimension w = v, and (3) returns the first result. In two or three dimensions, suppose that g does not depend on c. Then

2wτ = 2vτ⟨c²⟩₊/⟨c⟩₊ = 2vτ⟨c²⟩/⟨|c|⟩ = λ,

and (3) becomes λ/(λ + L). The simple form thus needs a condition on the emerging carriers that one dimension satisfies automatically.

**First limit: a long channel**

Because 0 < c ≤ 1, the velocity w lies between 0 and v. Equation (3) then gives

λ/(L + 2vτ) ≤ T < λ/L.

Multiply by L and let L grow: both bounds on LT tend to λ. The three numbers are therefore the exact long-channel constants, with no assumption about g.

The same constants follow from diffusion. Deep inside a long channel f varies slowly, and the kinetic equation gives f − n ≈ −vτc dn/dx to first order in the gradient. Then J = −D dn/dx with D = v²τ⟨c²⟩, and (3) can be read as λ = 2D/(v⟨|c|⟩).

As a numerical test, thin slabs were combined into thick ones, including all repeated reflections between them. The increase of 1/T from L = 20vτ to 40vτ gives λ/(vτ) = 2.00000, 1.57080 and 1.33333, in agreement with 2, π/2 and 4/3. At L = 40vτ the term 2wτ is 1.637vτ in two dimensions and 1.421vτ in three, somewhat larger than λ. The emerging carriers are thus more forward-directed than an isotropic half-distribution.

**Why the simple form is an upper bound**

That forward preference can be derived. Write ℓ = vτ and extend n to a function N on the whole line, with N = 1 in the left contact and N = 0 in the right. Trace an emerging carrier back to its last scattering event, or into the left contact if there was none. The path length is ℓu, with u distributed as e⁻ᵘ, so

g(c) = ∫₀^∞ e⁻ᵘ N(L − cℓu) du.  (4)

If N never increases with x, a larger c samples N farther upstream, where it is at least as large. Then g cannot decrease with c.

To show that N has this property, apply the same tracing inside the channel:

n(x) = ⟨∫₀^∞ e⁻ᵘ N(x − cℓu) du⟩.

Solve this by iteration, starting with N = 1 in the left contact and 0 elsewhere. The right side averages shifted copies of a non-increasing function, so it is non-increasing and lies between 0 and 1. Restoring the values 1 and 0 in the contacts preserves this. Successive iterates admit histories with more scattering events, so they grow towards the solution, which is therefore non-increasing too.

Now define the flux-weighted average [A] = ⟨cA⟩₊/⟨c⟩₊, for which w/v = [cg]/[g]. For two independent directions c and c′ drawn with this weight,

[cg] − [c][g] = ½[(c − c′)(g(c) − g(c′))] ≥ 0,

because the two factors never have opposite signs. Hence w/v ≥ [c], the isotropic value, so 2wτ ≥ λ and

T ≤ λ/(λ + L).

The bound and the rise of g with c were tested in two and three dimensions at 25 lengths from 0.05vτ to 20vτ. Among these, the simple form exceeds the full T by at most 2.25% in two dimensions and 3.36% in three, relative to the full value, in both cases near L = 0.78vτ.

A separate test followed a million random flights in each dimension at L = 2vτ. In three dimensions it gave T = 0.3901 with a standard error of 0.0005. The slab calculation gives 0.3901 and the simple form 0.4000. The flights also gave w/v = 0.7088, and (3) then yields 1.3333/(2 + 1.4176) = 0.3901.

**Second limit: a short channel**

Both the simple form and the full result tend to 1 as L → 0, but the first loss of transmission differs. A carrier with cosine c crosses a path L/c and scatters with probability L/(cℓ) to leading order. Weighted by injected flux, the scattering probability is

⟨c · L/(cℓ)⟩₊/⟨c⟩₊ = (L/ℓ)(1/2)/(⟨|c|⟩/2) = L/(ℓ⟨|c|⟩).

Half of the scattered carriers turn back, and further scattering is of higher order. Thus

1 − T ≈ L/(2ℓ⟨|c|⟩),

which is L/(2ℓ), πL/(4ℓ) and L/ℓ in one, two and three dimensions. The simple form predicts L/λ, or 0.500, 0.637 and 0.750 times L/ℓ. The slab calculation at L = 0.001ℓ gives 0.500, 0.783 and 0.996, close to the derived 0.500, 0.785 and 1.

The one-dimensional slopes agree. In higher dimensions oblique carriers have longer paths and are lost sooner. The simple form therefore interpolates between two correct limiting values of T, but not with the correct initial slope.

**When scattering remembers the direction**

Let the probability of scattering depend on the turning angle, with mean cosine γ. After an event the average velocity component along the axis is γ times its former value. Scattering into each direction therefore returns the part γJ/τ to the balance behind (1), which becomes

dP/dx = −(1 − γ)J/τ = −J/τ_m,  τ_m = τ/(1 − γ).

The mirror argument still holds, because such scattering is linear, preserves a uniform occupation and is unchanged by reflection. Equation (3) survives with τ_m replacing τ everywhere, including in λ. For isotropic scattering γ = 0 and the two times coincide. The proof of the upper bound used a uniform draw of directions and does not carry over.

**A quantum-well channel**

Take an InGaAs quantum well of the kind used in cryogenic low-noise transistors, at 15 K and small bias. Rough typical inputs are a density n_s = 1.5×10¹² cm⁻², a mobility μ = 30000 cm²/Vs and an effective mass m = 0.043 electron masses.

With two spins and one occupied subband, k_F = √(2πn_s) = 0.307 nm⁻¹. The Fermi velocity is v = ħk_F/m = 8.27×10⁷ cm/s, and τ = mμ/e = 0.733 ps. Their product is 606 nm, so

λ = (π/2) × 606 nm = 952 nm.

The mass cancels in this product: λ = (π/2)ħk_Fμ/e.

A channel of width W has k_FW/π transverse modes, evenly spaced in transverse wave number k_F sin θ. Even spacing gives the weight cos θ dθ, which is the flux weighting used in T. The conductance per width is therefore G_bT, with

G_b = (2e²/h)(k_F/π),  1/G_b = 132.1 Ω µm.

With the simple form,

1/(G_bT) = 1/G_b + L/(G_bλ).

Inserting λ gives G_bλ = eμk_F²/(2π) = n_s eμ, the Drude conductivity. A length-independent ballistic resistance and the Drude resistance simply add.

For L = 1000 nm, T = 952.2/1952.2 = 0.488, and the resistance is 132.1 + 138.7 = 270.8 Ω µm. For L = 100 nm, T = 0.905 and the sum is 132.1 + 13.9 = 146 Ω µm. A tenfold shorter channel thus has a little over half the resistance. The full angular solution gives 276 and 148 Ω µm, so the simple form is about 2% and 1% low.

Real channels depart from the model in several ways. Remote charged donors scatter mainly forward. With turning-angle density (1 − γ²)/[2π(1 + γ² − 2γ cos Δ)], where Δ is the turning angle, γ = 0.8 and the mobility held fixed, T is 0.477 at 1000 nm and 0.883 at 100 nm. The simple form exceeds these by about 2.2% and 2.5%. If τ does not depend on energy, thermal spread at 15 K changes the conductance by about 0.01%. Under the same assumption, and with only one subband counted, a rough mobility of 10000 cm²/Vs at 300 K raises the 1000 nm resistance in the simple form to about 561 Ω µm. An energy-dependent τ can change both figures. At 300 K optical phonons of roughly 34 meV also have occupation 0.37, so elastic scattering is no longer a safe assumption. A nonparabolic band with coefficient 1.2 eV⁻¹ lowers v by 15.5% if only the in-plane energy is counted, and by about 21% if the confinement energy of a 10 nm well (about 50 meV) is included, but at fixed density and mobility vτ = ħk_Fμ/e, and hence λ, is unchanged. At 15 K, one occupied subband is consistent with a parabolic-band Fermi energy of 84 meV and a subband gap of 156 meV, estimated for a 10 nm well with 0.5 eV barriers and constant mass. This gap depends on the band model: the nonparabolicity above lowers it to about 134 meV, and a barrier mass of 0.075 in addition to about 126 meV, while the Fermi level drops to about 71 meV above the subband edge, so one subband is still occupied.

The resistances above exclude metal contacts and access regions. They also describe small bias: a drain bias of 0.5 V corresponds to about six times the parabolic-band Fermi energy, and carriers can then gain enough energy to emit optical phonons; at low temperature emission becomes possible once the bias exceeds about 34 mV. The linear, elastic result does not describe that operating point. The numerical output below gives the remaining values.

Calculated quantities

```
MODEL: lengths in units of v*tau
1D <|c|>, <c^2>: 1.00000, 1.00000
1D lambda from long slabs, formula: 2.00000, 2.00000
1D offset 2w*tau at L=40: 2.0000
1D L=2: T slab, walk, simple: 0.50000, 0.50005, 0.50000
1D L=2: w/v slab, walk: 1.0000, 1.0000; walk error of T 0.00050
1D (1-T)/L at L=0.001, and 1/lambda: 0.4998, 0.5000
2D <|c|>, <c^2>: 0.63662, 0.50000
2D lambda from long slabs, formula: 1.57080, 1.57080
2D offset 2w*tau at L=40: 1.6366
2D L=2: T slab, walk, simple: 0.43218, 0.43190, 0.43990
2D L=2: w/v slab, walk: 0.8173, 0.8174; walk error of T 0.00050
2D (1-T)/L at L=0.001, and 1/lambda: 0.7834, 0.6366
2D largest excess of simple T: 2.25 % near L=0.78
3D <|c|>, <c^2>: 0.50000, 0.33333
3D lambda from long slabs, formula: 1.33333, 1.33333
3D offset 2w*tau at L=40: 1.4209
3D L=2: T slab, walk, simple: 0.39006, 0.39005, 0.40000
3D L=2: w/v slab, walk: 0.7091, 0.7088; walk error of T 0.00049
3D (1-T)/L at L=0.001, and 1/lambda: 0.9962, 0.7500
3D largest excess of simple T: 3.36 % near L=0.78
DEVICE: InGaAs quantum-well channel, rough inputs
density 1.50e+12 cm^-2, mobility 30000 cm2/Vs
mass 0.043 m_e, temperature 15 K
k_F 0.3070 1/nm, Fermi energy 83.5 meV
v_F 8.265e+07 cm/s, tau 0.733 ps
v*tau 606.2 nm, lambda 952.2 nm
ballistic resistance x width 132.1 ohm um
L=100 nm: T simple 0.9050, full 0.8928, angle-mesh shift -1.1e-09
L=100 nm: Drude part 13.9, total 145.9 ohm um
L=100 nm: full-angle resistance 147.9 ohm um
L=100 nm: T, forward-peaked (mean cosine 0.8), same mobility 0.8833
L=100 nm: thermal change of G: 15 K -0.011 %, 300 K -5.32 %
L=100 nm: 300 K, 10000 cm2/Vs: 183.0 ohm um
L=1000 nm: T simple 0.4878, full 0.4785, angle-mesh shift -2.0e-11
L=1000 nm: Drude part 138.7, total 270.8 ohm um
L=1000 nm: full-angle resistance 276.0 ohm um
L=1000 nm: T, forward-peaked (mean cosine 0.8), same mobility 0.4773
L=1000 nm: thermal change of G: 15 K -0.010 %, 300 K -3.98 %
L=1000 nm: 300 K, 10000 cm2/Vs: 561.0 ohm um
nonparabolicity 1.2 1/eV: v_F change -15.5 %, lambda 952.2 nm
subband gap (10 nm well, 0.5 eV barrier) 156.2 meV, mesh shift 0.011 meV
optical phonon 34 meV: occupation 15 K 3.8e-12, 300 K 0.37
interference correction scale 1/(pi k_F v tau): 0.17 %
drain bias 0.5 V over Fermi energy: 6.0
```
